# Surface Absorption Between Diffusion and Ballistic Flight: The Two-Flux Boundary Condition: test program

```python
"""Two-flux boundary condition at a partly absorbing surface.

Result under test: J = n v_mean alpha / (2 (2 - alpha)), where
  J      net particle flux into the surface
  n      carrier density at the surface
  v_mean mean carrier speed
  alpha  fraction of arriving carriers that is absorbed
For a layer of width L and mean free path lam, fed by a reservoir of
density n0, it gives n0 v_mean / J = 3 L / lam + 4 / alpha.
Both are compared with solutions of the linear Boltzmann equation
(isotropic elastic scattering, constant mean free path).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import airy, gamma


def two_flux_coefficient(alpha):
    """J / (n v_mean) from the two-flux condition."""
    return alpha / (2 * (2 - alpha))


def usual_coefficient(alpha):
    """J / (n v_mean) from the usual condition."""
    return alpha / 4


def layer_flux(width, alpha, coefficient):
    """J / (n0 v_mean); width in mean free paths; entrance face is black."""
    return 1 / (1 / coefficient(1.0) + 3 * width + 1 / coefficient(alpha))


def kinetic_layer(width, alpha, diffuse=True, order=24):
    """Discrete-ordinates solution with n0 = v_mean = lam = 1.

    An isotropic distribution f = n has density n. The position dependence
    is carried by the exact modes of the discrete-direction equations.
    """
    nodes, weights = np.polynomial.legendre.leggauss(order)
    mu, w = (nodes + 1) / 2, weights / 2
    root_w = np.sqrt(w)
    matrix = (np.eye(order) - np.outer(root_w, root_w)) / np.outer(mu, mu)
    decay = np.sqrt(np.linalg.eigvalsh(matrix)[1:])
    directions = np.concatenate([mu, -mu])
    all_w = np.concatenate([w, w])

    def modes(position):
        column = directions[:, None]
        return np.hstack([
            np.ones((2 * order, 1)), position - column,
            np.exp(-decay * position) / (1 - decay * column),
            np.exp(-decay * (width - position)) / (1 + decay * column)])

    entrance, wall = modes(0.0), modes(width)
    if diffuse:
        return_matrix = np.tile(2 * w * mu, (order, 1))
    else:
        return_matrix = np.eye(order)
    system = np.vstack([
        entrance[:order],
        wall[order:] - (1 - alpha) * return_matrix @ wall[:order]])
    inflow = np.concatenate([np.ones(order), np.zeros(order)])
    amplitudes = np.linalg.solve(system, inflow)
    f_wall = wall @ amplitudes
    flux = 0.5 * np.sum(all_w * directions * f_wall)
    wall_density = 0.5 * np.sum(all_w * f_wall)
    extrapolated_density = amplitudes[0] + amplitudes[1] * width
    return flux, wall_density, extrapolated_density


def monte_carlo_transmission(width, alpha, particles, rng):
    """Absorbed fraction of injected carriers, with diffuse return."""
    position = np.zeros(particles)
    mu = np.sqrt(1 - rng.random(particles))
    absorbed = 0
    while position.size:
        position = position + mu * rng.exponential(size=position.size)
        at_wall = position >= width
        taken = at_wall & (rng.random(position.size) < alpha)
        absorbed += np.count_nonzero(taken)
        mu = np.where(at_wall, -np.sqrt(1 - rng.random(position.size)),
                      2 * rng.random(position.size) - 1)
        position = np.where(at_wall, width, position)
        alive = (position > 0) & ~taken
        position, mu = position[alive], mu[alive]
    return absorbed / particles


# ---- One-way fluxes from direct velocity-space integration --------------
speed_nodes, speed_weights = np.polynomial.legendre.leggauss(80)
speed = 4 * (speed_nodes + 1)
speed_w = 4 * speed_weights
cos_nodes, cos_weights = np.polynomial.legendre.leggauss(12)
cos_half, cos_w = (cos_nodes + 1) / 2, cos_weights / 2


def velocity_moments(distribution):
    """Density, mean speed, forward and backward flux of f(speed, cosine)."""
    u, c = speed[:, None], cos_half[None, :]
    measure = 2 * np.pi * speed_w[:, None] * cos_w[None, :] * u**2
    ahead, back = distribution(u, c), distribution(u, -c)
    density = np.sum(measure * (ahead + back))
    mean_speed = np.sum(measure * u * (ahead + back)) / density
    return (density, mean_speed, np.sum(measure * u * c * ahead),
            np.sum(measure * u * c * back))


test_distributions = [
    lambda u, c: np.exp(-u**2) + 0.3 * c * u**3 * np.exp(-1.5 * u**2),
    lambda u, c: np.where(c > 0, 1.0, 0.2) * np.exp(-u**2)]
for distribution in test_distributions:
    dens, vbar, forward, backward = velocity_moments(distribution)
    net = forward - backward
    assert abs(forward - (dens * vbar / 4 + net / 2)) < 1e-9 * forward
    assert abs(backward - (dens * vbar / 4 - net / 2)) < 1e-9 * forward
    assert abs(vbar - 2 / np.sqrt(np.pi)) < 1e-9  # unit: sqrt(2 kT / m)

# Half-Maxwellians with returned fraction 1 - alpha: flux from definition.
for alpha in (0.1, 0.5, 0.9, 1.0):
    dens, vbar, forward, backward = velocity_moments(
        lambda u, c: np.where(c > 0, 1.0, 1 - alpha) * np.exp(-u**2))
    measured = (forward - backward) / (dens * vbar)
    assert abs(measured - two_flux_coefficient(alpha)) < 1e-9
    # The usual condition's own fluxes account for too small a density.
    usual_forward = dens * vbar / 4
    usual_density = 2 * usual_forward * (2 - alpha) / vbar
    assert abs(usual_density / dens - (1 - alpha / 2)) < 1e-9


def smallest_p1_value(alpha):
    """Minimum over angle of f/f0 = 1 + a cos, a set by the flux."""
    slope = two_flux_coefficient(alpha) / quad(
        lambda c: 0.5 * c * c, -1, 1)[0]
    return 1 - slope


alpha_negative = brentq(smallest_p1_value, 0.1, 1.0)
assert abs(alpha_negative - 0.8) < 1e-9

# ---- Thick layer: surface coefficients of the kinetic equation ----------
THICK = 30.0
surface_rows = []
flux1, wall1, extra1 = kinetic_layer(THICK, 1.0)
assert abs(wall1 / flux1 - np.sqrt(3)) < 1e-6   # known half-space value
assert abs(extra1 / flux1 / 3 - 0.710446) < 1e-4  # known half-space value
assert flux1 / extra1 < two_flux_coefficient(1.0) < flux1 / wall1
for alpha in (1.0, 0.5, 0.1):
    flux, wall_n, extra_n = kinetic_layer(THICK, alpha)
    flux_s, _, extra_s = kinetic_layer(THICK, alpha, diffuse=False)
    added = 4 * (1 / alpha - 1)
    assert abs(wall_n / flux - wall1 / flux1 - added) < 1e-6
    assert abs(extra_n / flux - extra1 / flux1 - added) < 1e-6
    two = two_flux_coefficient(alpha)
    assert abs(two * extra_n / flux - 1) < 0.07
    assert abs(two * extra_s / flux_s - 1) < 0.07
    surface_rows.append((alpha, two, usual_coefficient(alpha),
                         flux / extra_n, flux / wall_n, flux_s / extra_s))

# ---- Crossover formula against the kinetic equation ---------------------
largest_deviation = 0.0
for width in (0.01, 0.1, 0.3, 1.0, 3.0, 10.0, 30.0):
    for alpha in (0.1, 0.5, 0.8, 1.0):
        for diffuse in (True, False):
            exact = kinetic_layer(width, alpha, diffuse)[0]
            model = layer_flux(width, alpha, two_flux_coefficient)
            largest_deviation = max(largest_deviation,
                                    abs(model / exact - 1))
assert largest_deviation < 0.05

# ---- Example: electrons in the p-type base of a GaAs transistor ---------
# Rough typical inputs.
TEMPERATURE = 300.0          # K
MASS_RATIO = 0.067
MOBILITY = 1500.0            # cm2/Vs
BASE_WIDTH = 100.0           # nm
RESERVOIR_DENSITY = 1e17     # cm^-3
LIFETIME = 1.0               # ns
NONPARABOLICITY = 0.64       # 1/eV
VALLEY_GAP = 0.29            # eV
VALLEY_MASS_RATIO = 0.56     # density-of-states mass of the L valleys
COLLECTOR_FIELD = 0.1        # MV/cm
BREAKDOWN_FIELD = 0.4        # MV/cm

mass = MASS_RATIO * const.m_e


def transport(temperature):
    """Mean speed (cm/s), diffusion constant (cm2/s), free path (nm)."""
    speed_cm = 100 * np.sqrt(8 * const.k * temperature / (np.pi * mass))
    diffusion = MOBILITY * const.k * temperature / const.e
    return speed_cm, diffusion, 3 * diffusion / speed_cm * 1e7


v_mean, diffusion, free_path = transport(TEMPERATURE)
to_current = const.e * RESERVOIR_DENSITY * v_mean / 1000  # kA/cm2
reduced = BASE_WIDTH / free_path


def currents(width_nm, alpha):
    """Two-flux, usual and kinetic current density in kA/cm2."""
    width = width_nm / free_path
    return (to_current * layer_flux(width, alpha, two_flux_coefficient),
            to_current * layer_flux(width, alpha, usual_coefficient),
            to_current * kinetic_layer(width, alpha)[0])


rng = np.random.default_rng(7)
PARTICLES = 200000
mc_rows = []
for alpha in (1.0, 0.5):
    sampled = monte_carlo_transmission(reduced, alpha, PARTICLES, rng)
    expected = 4 * kinetic_layer(reduced, alpha)[0]
    sigma = np.sqrt(expected * (1 - expected) / PARTICLES)
    assert abs(sampled - expected) < 5 * sigma
    mc_rows.append((alpha, sampled, expected, sigma))

coarse = kinetic_layer(reduced, 1.0, order=12)[0]
fine = kinetic_layer(reduced, 1.0, order=24)[0]
mesh_shift = fine / coarse - 1
assert abs(mesh_shift) < 1e-3

thin, thick = currents(10.0, 1.0), currents(1000.0, 1.0)
assert thin[1] < 0.65 * thin[2]              # usual form fails when thin
assert abs(thick[1] / thick[2] - 1) < 0.05   # and is harmless when thick

# ---- Size of the neglected effects for the same numbers -----------------
base_flux = layer_flux(reduced, 1.0, two_flux_coefficient)
thermal_ev = const.k * TEMPERATURE / const.e


def energy_dependent_change(power):
    """Relative change of J if free path ~ energy**power at the same D."""
    scale = 1 / gamma(2 + power)
    value = quad(lambda e: e * np.exp(-e) * e**power * scale
                 / (e**power * scale + 0.75 * reduced), 0, 60)[0]
    return value / (4 * base_flux) - 1


assert abs(energy_dependent_change(0.0)) < 1e-7
change_constant_time = energy_dependent_change(0.5)
change_impurity = energy_dependent_change(2.0)

band_density = 2e-6 * (mass * const.k * TEMPERATURE
                       / (2 * np.pi * const.hbar**2))**1.5  # cm^-3


def fermi_integral(order, eta):
    """Normalized Fermi integral, exp(eta) in the dilute limit."""
    # substitution e = t**2 removes the square-root endpoint
    return quad(lambda t: 2 * t**(2 * order + 1)
                / (1 + np.exp(t * t - eta)), 0, 8)[0] / gamma(order + 1)


eta = brentq(lambda s: fermi_integral(0.5, s)
             - RESERVOIR_DENSITY / band_density, -15, 5)
change_degenerate = fermi_integral(1, eta) / fermi_integral(0.5, eta) - 1


def kane_mean_speed(a):
    """Mean speed in units sqrt(2 kT / m); a = nonparabolicity times kT."""
    top = quad(lambda e: e * (1 + a * e) * np.exp(-e), 0, 60)[0]
    bottom = quad(lambda t: 2 * t * t * np.sqrt(1 + a * t * t)
                  * (1 + 2 * a * t * t) * np.exp(-t * t), 0, 8)[0]
    return top / bottom


change_kane = (kane_mean_speed(NONPARABOLICITY * thermal_ev)
               / kane_mean_speed(0.0) - 1)
valley_share = ((VALLEY_MASS_RATIO / MASS_RATIO)**1.5
                * np.exp(-VALLEY_GAP / thermal_ev))
recombined = (BASE_WIDTH * 1e-7 / (LIFETIME * 1e-9)
              * (2 / v_mean + BASE_WIDTH * 1e-7 / (2 * diffusion)))

hot_speed, _, hot_path = transport(400.0)
change_hot = (hot_speed * layer_flux(BASE_WIDTH / hot_path, 1.0,
                                     two_flux_coefficient)
              / (v_mean * base_flux) - 1)


def ramp_reflection(z):
    """Wave reflection where a uniform accelerating field starts.

    z is the normal energy over the natural energy of the field.
    """
    ai, ai_slope, bi, bi_slope = airy(-z)
    log_slope = -(bi_slope + 1j * ai_slope) / (bi + 1j * ai)
    k = 1j * np.sqrt(z)
    return abs((k - log_slope) / (k + log_slope))**2


# Far above the ramp energy, a kink in the wave number reflects weakly.
assert abs(ramp_reflection(20.0) * 64 * 20.0**3 - 1) < 0.05
force = const.e * COLLECTOR_FIELD * 1e8
ramp_length = (const.hbar**2 / (2 * mass * force))**(1 / 3)
ramp_ratio = const.k * TEMPERATURE / (force * ramp_length)
wave_return = quad(lambda t: 2 * t * np.exp(-t * t)
                   * ramp_reflection(ramp_ratio * t * t), 0, 6,
                   limit=200)[0]
change_wave = layer_flux(reduced, 1 - wave_return,
                         two_flux_coefficient) / base_flux - 1
thermal_layer = thermal_ev / (COLLECTOR_FIELD * 1e6) * 1e7  # nm
scatter_return = thermal_layer / (thermal_layer + 4 * free_path / 3)
change_scatter = layer_flux(reduced, 1 - scatter_return,
                            two_flux_coefficient) / base_flux - 1
wavelength = const.h / (mass * v_mean / 100) * 1e9  # nm

# ---- Output -------------------------------------------------------------
print("SURFACE COEFFICIENT J/(n v_mean), thick layer")
print("ext = extrapolated density, wall = true wall density")
for a, two, usual, ext, wall_c, spec in surface_rows:
    print(f"alpha {a:.1f}: two-flux {two:.4f}, usual {usual:.4f}")
    print(f"  kinetic diffuse: ext {ext:.4f}, wall {wall_c:.4f};"
          f" specular: ext {spec:.4f}")
print(f"n v_mean/J at alpha=1: ext {extra1/flux1:.4f},"
      f" wall {wall1/flux1:.4f}")
print(f"P1 distribution negative above alpha = {alpha_negative:.3f}")
print(f"largest two-flux layer error: {100*largest_deviation:.2f} %")
print("GaAs BASE, rough inputs")
print(f"T {TEMPERATURE:.0f} K, mass {MASS_RATIO} m_e,"
      f" mobility {MOBILITY:.0f} cm2/Vs")
print(f"width {BASE_WIDTH:.0f} nm, n0 {RESERVOIR_DENSITY:.1e} cm^-3")
print(f"v_mean {v_mean:.3e} cm/s, D {diffusion:.2f} cm2/s")
print(f"mean free path {free_path:.2f} nm, L/lambda {reduced:.3f}")
for a in (1.0, 0.5, 0.1):
    print(f"surface velocity, alpha {a:.1f}: two-flux"
          f" {v_mean*two_flux_coefficient(a):.3e},"
          f" usual {v_mean*usual_coefficient(a):.3e} cm/s")
print(f"ballistic limit, alpha 1: {to_current/4:.2f} kA/cm2")
print("CURRENT DENSITY in kA/cm2: two-flux, usual, kinetic")
for length, a in ((100, 1.0), (100, 0.5), (100, 0.1),
                  (10, 1.0), (1000, 1.0)):
    j_two, j_usual, j_kin = currents(float(length), a)
    print(f"L {length} nm, alpha {a:.1f}:"
          f" {j_two:.2f}, {j_usual:.2f}, {j_kin:.2f}")
print(f"mesh 12 to 24 angles per side: shift {100*mesh_shift:.1e} %")
for a, sampled, expected, sigma in mc_rows:
    print(f"transmission, alpha {a:.1f}: Monte Carlo {sampled:.4f}"
          f" +- {sigma:.4f}, kinetic {expected:.4f}")
print("NEGLECTED EFFECTS, L 100 nm, alpha 1")
print(f"J, constant scattering time: {100*change_constant_time:+.1f} %")
print(f"J, free path ~ energy^2: {100*change_impurity:+.1f} %")
print(f"mean speed, degeneracy: {100*change_degenerate:+.2f} %")
print(f"mean speed, nonparabolic ({NONPARABOLICITY} /eV):"
      f" {100*change_kane:+.2f} %")
print(f"L-valley/Gamma population (gap {VALLEY_GAP} eV,"
      f" mass {VALLEY_MASS_RATIO} m_e): {100*valley_share:.3f} %")
print(f"recombined in base (lifetime {LIFETIME:.0f} ns):"
      f" {100*recombined:.3f} %")
print(f"J at 400 K, same mobility and n0: {100*change_hot:+.1f} %")
print(f"collector field {COLLECTOR_FIELD} MV/cm,"
      f" rough breakdown {BREAKDOWN_FIELD} MV/cm")
print(f"wave reflection {100*wave_return:.1f} %:"
      f" J {100*change_wave:+.1f} %")
print(f"collector backscatter, rough {100*scatter_return:.1f} %:"
      f" J {100*change_scatter:+.1f} %")
print(f"wavelength h/(m v_mean) {wavelength:.1f} nm,"
      f" k*lambda {2*np.pi*free_path/wavelength:.1f}")
print("no test failed")
```

Output:

```
SURFACE COEFFICIENT J/(n v_mean), thick layer
ext = extrapolated density, wall = true wall density
alpha 1.0: two-flux 0.5000, usual 0.2500
  kinetic diffuse: ext 0.4692, wall 0.5774; specular: ext 0.4692
alpha 0.5: two-flux 0.1667, usual 0.1250
  kinetic diffuse: ext 0.1631, wall 0.1745; specular: ext 0.1612
alpha 0.1: two-flux 0.0263, usual 0.0250
  kinetic diffuse: ext 0.0262, wall 0.0265; specular: ext 0.0261
n v_mean/J at alpha=1: ext 2.1313, wall 1.7321
P1 distribution negative above alpha = 0.800
largest two-flux layer error: 3.26 %
GaAs BASE, rough inputs
T 300 K, mass 0.067 m_e, mobility 1500 cm2/Vs
width 100 nm, n0 1.0e+17 cm^-3
v_mean 4.157e+07 cm/s, D 38.78 cm2/s
mean free path 27.98 nm, L/lambda 3.573
surface velocity, alpha 1.0: two-flux 2.079e+07, usual 1.039e+07 cm/s
surface velocity, alpha 0.5: two-flux 6.928e+06, usual 5.196e+06 cm/s
surface velocity, alpha 0.1: two-flux 1.094e+06, usual 1.039e+06 cm/s
ballistic limit, alpha 1: 166.51 kA/cm2
CURRENT DENSITY in kA/cm2: two-flux, usual, kinetic
L 100 nm, alpha 1.0: 45.25, 35.58, 44.46
L 100 nm, alpha 0.5: 35.58, 29.31, 35.09
L 100 nm, alpha 0.1: 13.13, 12.17, 13.06
L 10 nm, alpha 1.0: 131.32, 73.42, 127.44
L 1000 nm, alpha 1.0: 5.99, 5.78, 5.98
mesh 12 to 24 angles per side: shift 1.9e-06 %
transmission, alpha 1.0: Monte Carlo 0.2656 +- 0.0010, kinetic 0.2670
transmission, alpha 0.5: Monte Carlo 0.2116 +- 0.0009, kinetic 0.2107
NEGLECTED EFFECTS, L 100 nm, alpha 1
J, constant scattering time: -2.6 %
J, free path ~ energy^2: -24.7 %
mean speed, degeneracy: +2.34 %
mean speed, nonparabolic (0.64 /eV): -2.81 %
L-valley/Gamma population (gap 0.29 eV, mass 0.56 m_e): 0.032 %
recombined in base (lifetime 1 ns): 0.177 %
J at 400 K, same mobility and n0: +28.0 %
collector field 0.1 MV/cm, rough breakdown 0.4 MV/cm
wave reflection 9.9 %: J -2.9 %
collector backscatter, rough 6.5 %: J -1.8 %
wavelength h/(m v_mean) 26.1 nm, k*lambda 6.7
no test failed
```
